# Inverse-cube tail of a charge screened by a two-dimensional electron gas: a numerical check

```python
"""Thomas-Fermi screening of a point charge by a two-dimensional electron gas.

Result under test: a charge Q at distance d from the gas, in a dielectric eps,
gives the in-plane potential
  phi(r) = Q/(4 pi eps) * Int_0^inf exp(-qs t) (t+d)/(r^2+(t+d)^2)^(3/2) dt
         -> Q (1 + qs d) / (4 pi eps qs^2 r^3)       for large r,
with qs = e^2 (dn/dmu) / (2 eps).  The decay is a power, not an exponential.
Symbols: r in-plane distance, q in-plane wave number, n sheet density,
mu chemical potential, h distance to a surface or gate.
Program units: nm and eV; potential energies are printed in meV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit, j0, k0, struve, y0

# Rough typical values for an InGaAs quantum-well channel
mass, eps_r, density_cm2, temperature = 0.04, 14.0, 1.0e12, 300.0
d, well_width, band_gap, h = 10.0, 8.0, 0.74, 200.0

n = density_cm2 * 1e-14                                   # nm^-2
hbar2_m = const.hbar**2 / (mass * const.m_e * const.e) * 1e18   # eV nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_r) * 1e9  # eV nm
kT = const.k * temperature / const.e
dos = 1 / (np.pi * hbar2_m)                               # eV^-1 nm^-2
fermi_energy = n / dos
kF = np.sqrt(2 * np.pi * n)
mu = kT * np.log(np.expm1(n / (dos * kT)))
thermal_factor = 1 - np.exp(-n / (dos * kT))
qs_cold = 2 * np.pi * coulomb * dos
qs = qs_cold * thermal_factor


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


def gauss_panels(a, b, panels, order=12):
    x, w = np.polynomial.legendre.leggauss(order)
    edges = np.linspace(a, b, panels + 1)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    return (mid[:, None] + half[:, None] * x).ravel(), (half[:, None] * w).ravel()


def screened(r, dist=d, k=qs):
    """In-plane potential divided by Q/(4 pi eps), real-space integral."""
    def integrand(x):
        s = dist + x / k
        return np.exp(-x) * s / (r * r + s * s)**1.5
    return quad(integrand, 0, 60, epsabs=0, epsrel=1e-10, limit=300)[0] / k


def tail(dist=d, k=qs):
    return (1 + k * dist) / k**2


def hankel(kernel, r, q_max=40 / d):
    q, w = gauss_panels(0, q_max, int(q_max * r / 3) + 400)
    return np.sum(w * q * j0(q * r) * kernel(q))


def layered(q, above, below=0.0, height=h):
    """Transform with reflection factors of boundaries above and below.
    Factor 0: no boundary; -1: grounded metal. The donor is above the gas."""
    ea, eb = above * np.exp(-2*q*height), below * np.exp(-2*q*height)
    profile = np.exp(-q*d) * (1 + above*np.exp(-2*q*(height-d))) / (1 + ea)
    return 2 * profile / (q*((1-ea)/(1+ea) + (1-eb)/(1+eb)) + 2*qs)


# Density of states integral: thermodynamic derivative dn/dmu
def density(level):
    return dos * quad(lambda e: expit((level - e) / kT), 0, 2.0,
                      epsabs=1e-13, epsrel=1e-11, limit=200)[0]


step = 1e-3
assert close(density(mu), n, 1e-8)
slope = (density(mu + step) - density(mu - step)) / (2 * step)
assert close(slope, dos * thermal_factor, 1e-3)


# Finite-volume solution of Poisson's equation across the layers
def poisson_sheet(q, top_slope, a=0.1, depth=60.0):
    size = int(round((depth + h) / a)) + 1
    sheet, donor = int(round(depth / a)), int(round((depth + d) / a))
    band = np.zeros((3, size))
    band[0, 1:] = band[2, :-1] = 1 / a
    band[1] = -2 / a - a * q * q
    band[1, 0] = -1 / a - q - a * q * q / 2
    band[1, -1] = -1 / a - top_slope - a * q * q / 2
    band[1, sheet] -= 2 * qs
    source = np.zeros(size)
    source[donor] = -1
    return 2 * solve_banded((1, 1), band, source)[sheet]


air = (eps_r - 1) / (eps_r + 1)
for q in (0.004, 0.03, 0.1):
    assert close(poisson_sheet(q, q), np.exp(-q * d) / (q + qs), 1e-4)
    assert close(poisson_sheet(q, q / eps_r), layered(q, air), 1e-4)
    assert close(poisson_sheet(q, 1e12), layered(q, -1.0), 1e-4)

# Real-space integral against Hankel quadrature and the Struve form (d = 0)
for r in (5.0, 50.0, 300.0):
    direct = hankel(lambda q: np.exp(-q * d) / (q + qs), r)
    assert close(screened(r), direct, 1e-7)
for r in (5.0, 50.0):
    special = 1/r - np.pi*qs/2 * (struve(0, qs*r) - y0(qs*r))
    assert close(screened(r, 0.0), special, 1e-7)

# Inverse-cube law with its error bound
for dist in (0.0, d):
    third = dist**3/qs + 3*dist**2/qs**2 + 6*dist/qs**3 + 6/qs**4
    for r in (50.0, 200.0, 1000.0):
        gap = tail(dist) / r**3 - screened(r, dist)
        assert 0 < gap < 1.5 * third / r**5
    assert close(screened(5000.0, dist) * 5000.0**3, tail(dist), 1e-3)
bound_100 = 1.5 * (d**3/qs + 3*d**2/qs**2 + 6*d/qs**3 + 6/qs**4) / (tail()*1e4)


def exponent(r):
    return np.log(screened(r * 1.001) / screened(r / 1.001)) / (2*np.log(1.001))


assert abs(exponent(3000.0) + 3) < 0.002

# Screening charge outside a circle, by direct integration and by formula
radius = 100.0
rr, wr = gauss_panels(0, radius, 8)
inside = qs * sum(w * r * screened(r) for r, w in zip(rr, wr))
outside = quad(lambda x: np.exp(-x) * (d + x/qs)
               / np.hypot(radius, d + x/qs), 0, 60, epsrel=1e-10)[0]
assert abs(inside + outside - 1) < 1e-7

# Closing the space on both sides with metal restores exponential decay
near = 40.0
kappa = brentq(lambda k: k*np.cos(k*near) + qs*np.sin(k*near),
               np.pi / (2*near), np.pi / near)
two_gates = [hankel(lambda q: layered(q, -1.0, -1.0, near), r)
             for r in (200.0, 240.0)]
assert close(two_gates[1]/two_gates[0], k0(kappa*240)/k0(kappa*200), 1e-4)

# Finite-wave-number response at temperature T, in units of the cold value
theta, w_theta = gauss_panels(0, np.pi / 2, 8, 10)


def response(q):
    energy = hbar2_m / 2 * (np.asarray(q)[..., None] / 2 * np.sin(theta))**2
    return expit((mu - energy) / kT) @ (w_theta * np.sin(theta))


dk = 0.01
kx = (np.arange(-160, 160) + 0.5) * dk
KX, KY = np.meshgrid(kx, kx)
for q in (0.1, 0.5, 0.8):
    occ = [expit((mu - hbar2_m/2*((KX + s*q/2)**2 + KY**2)) / kT) for s in (-1, 1)]
    lindhard = 2*dk**2/(2*np.pi)**2 * np.sum((occ[0]-occ[1])/(hbar2_m*q*KX))
    assert close(lindhard / dos, response(q), 1e-5)


def finite_q(r):
    return hankel(lambda q: np.exp(-q*d) / (q + qs_cold*response(q)), r)


assert close(finite_q(1000.0) * 1e9, tail(), 5e-3)

# Friedel oscillation at zero temperature
p = 2 * kF
friedel_amp = qs_cold * np.exp(-p * d) / (p + qs_cold)**2
x, wx = gauss_panels(0, 2.0, 12000)
q = p + x * x
cold = np.sqrt(1 - (p / q)**2)
change = 1/(q + qs_cold*(1 - cold)) - 1/(q + qs_cold)
for phase in (0.5, 1.5):
    r = (2 * np.pi * 320 + phase * np.pi) / p
    wave = np.sum(wx * 2*x * q * j0(q*r) * np.exp(-q*d) * change)
    assert abs(wave*r*r/friedel_amp + np.sin(p*r)) < 0.03
cross_donor = tail(d, qs_cold) / friedel_amp
cross_plane = tail(0.0, qs_cold) * (p + qs_cold)**2 / qs_cold
thermal_length = hbar2_m * kF / (2 * np.pi * kT)
r = 2 * thermal_length
damping = quad(lambda e: np.cos(2*r*e/(hbar2_m*kF))
               / (4*kT*np.cosh(e/(2*kT))**2), -40*kT, 40*kT, limit=300)[0]
assert close(damping, 2 / np.sinh(2.0), 1e-6)

# Nonlinear density: extra electrons to first order in the nonlinearity
rr, wr = gauss_panels(0, 300, 12)
shift = coulomb * np.array([screened(r) for r in rr])
excess = dos*kT*np.logaddexp(0, (mu+shift)/kT) - n - dos*thermal_factor*shift
extra_electrons = np.sum(wr * 2 * np.pi * rr * excess)


# Exchange: chemical potential from the integral over the Fermi disc,
# for a sheet of zero thickness at zero temperature. The thickness of the
# well weakens exchange, so this estimate overstates its effect there.
def exchange_mu(dens):
    k = np.sqrt(2 * np.pi * dens)
    return -coulomb/(2*np.pi) * quad(lambda a: 2*k*np.cos(a), -np.pi/2, np.pi/2)[0]


exchange = dos * (exchange_mu(1.001*n) - exchange_mu(0.999*n)) / (0.002*n)
bohr = hbar2_m / coulomb
r_s = 1 / (bohr * np.sqrt(np.pi * n))
assert close(exchange, -np.sqrt(2) / np.pi * r_s, 1e-5)
exchange_tail = tail(d, qs / (1 + exchange)) / tail()
nonparabolic = 2 * fermi_energy / band_gap
nonparabolic_tail = tail(d, qs * (1 + nonparabolic)) / tail()


# Well thickness: mean separation of two electrons across the well
def cumulative(z):
    return 0.5 + z/well_width + np.sin(2*np.pi*z/well_width)/(2*np.pi)


separation = 2 * quad(lambda z: cumulative(z)*(1-cumulative(z)),
                      -well_width/2, well_width/2)[0]
thick_tail = (1 + qs*d - qs*separation) / (1 + qs*d)
z = (np.arange(800) + 0.5) / 800 * well_width - well_width / 2
weight = np.cos(np.pi * z / well_width)**2
weight /= weight.sum()
dq = 1e-5
form = weight @ np.exp(-dq * np.abs(z[:, None] - z)) @ weight
outer = weight @ np.exp(-dq * (d - z))
slope_q = (outer / (dq + qs * form) - 1 / qs) / dq
assert close(-slope_q, thick_tail * tail(), 1e-3)

# Air surface or metal gate at distance h on the donor side
air_tail = ((1 + 1/eps_r)/2 + qs*d/eps_r) / (1 + qs*d)
gate_tail = 2*(1 - d/h) / (2*qs + 1/h)**2 / tail()
for factor, expected in ((air, air_tail), (-1.0, gate_tail)):
    far = hankel(lambda q: layered(q, factor), 5000.0) * 5000.0**3 / tail()
    assert close(far, expected, 0.02)

print(f"Inputs: mass {mass} m_e, eps_r {eps_r}, T {temperature} K")
print(f"Density {density_cm2:.1e} cm^-2; donor distance {d} nm")
print(f"Well width {well_width} nm; gap {band_gap} eV; boundary h {h} nm")
print(f"Density of states D = {dos*1e14:.3e} eV^-1 cm^-2")
print(f"Fermi energy n/D = {fermi_energy*1e3:.2f} meV; kT = {kT*1e3:.2f} meV")
print(f"Chemical potential at T = {mu*1e3:.2f} meV")
print(f"Thermal factor (dn/dmu)/D = {thermal_factor:.4f}")
print(f"e^2/(4 pi eps) = {coulomb*1e3:.2f} meV nm")
print(f"qs at T=0 = {qs_cold:.5f} nm^-1; qs at T = {qs:.5f} nm^-1")
print(f"Screening length 1/qs at T = {1/qs:.3f} nm; qs*d = {qs*d:.4f}")
print(f"Tail length squared (1+qs d)/qs^2 = {tail():.2f} nm^2")
print(f"Tail coefficient = {coulomb*tail()*1e3:.1f} meV nm^3")
print("Energies e*phi in meV; exp = bare * exp(-qs r)")
print("r(nm)   bare       screened   r^-3 law   exponent  exp")
for r in (10.0, 20.0, 50.0, 100.0, 200.0, 500.0):
    bare = coulomb * 1e3 / np.hypot(r, d)
    print(f"{r:5.0f}  {bare:.3e}  {coulomb*1e3*screened(r):.3e}  "
          f"{coulomb*1e3*tail()/r**3:.3e}  {exponent(r):.3f}  "
          f"{bare*np.exp(-qs*r):.2e}")
print(f"Error bound / r^-3 law at 100 nm = {bound_100:.4f}")
print(f"In-plane charge (d=0), r=100 nm: {coulomb*1e3*screened(100., 0.):.3e} meV")
print(f"Its r^-3 law at 100 nm: {coulomb*1e3*tail(0.)/1e6:.3e} meV")
print(f"Screening charge outside 100 nm = {outside:.4f} of total")
print(f"Leading estimate (d+1/qs)/R = {(d+1/qs)/radius:.4f}")
print(f"Two gates at {near:.0f} nm: decay length 1/kappa = {1/kappa:.2f} nm")
print("Neglected effects:")
for r in (20.0, 50.0, 100.0):
    print(f"Finite-q response / Thomas-Fermi at {r:.0f} nm = "
          f"{finite_q(r)/screened(r):.4f}")
print(f"Fermi wave number kF = {kF:.4f} nm^-1")
print(f"Linearized-band estimate of Friedel damping length = {thermal_length:.2f} nm")
print(f"T=0 Friedel/tail crossover, donor = {cross_donor:.2e} nm")
print(f"T=0 Friedel/tail crossover, d=0 = {cross_plane:.1f} nm")
print(f"Largest e*phi in plane = {coulomb*1e3*screened(0.0):.2f} meV")
print(f"Nonlinear extra electrons = {extra_electrons:.2e}")
print(f"Their change of tail = {-extra_electrons/(1+qs*d):.2e} (relative)")
print(f"r_s = {r_s:.3f}; exchange share of D*dmu/dn at T=0 = {exchange:.4f}")
print(f"Tail factor from exchange, cold sheet of zero thickness = {exchange_tail:.3f}")
print(f"Nonparabolic rise of D, 2E_F/gap = {nonparabolic:.3f}")
print(f"Tail factor from this cold-gas rise, no confinement energy = {nonparabolic_tail:.3f}")
print(f"Mean electron separation across well = {separation:.3f} nm")
print(f"Tail factor from well thickness = {thick_tail:.3f}")
print("Boundary at h: potential / uniform-dielectric potential")
for r in (100.0, 200.0, 1000.0):
    a_ratio = hankel(lambda q: layered(q, air), r) / screened(r)
    g_ratio = hankel(lambda q: layered(q, -1.0), r) / screened(r)
    print(f"r = {r:.0f} nm: air {a_ratio:.3f}, gate {g_ratio:.3f}")
print(f"Far-tail factor: air {air_tail:.3f}, gate {gate_tail:.3f}")
print("OK")
```

Running it gives:

```
Inputs: mass 0.04 m_e, eps_r 14.0, T 300.0 K
Density 1.0e+12 cm^-2; donor distance 10.0 nm
Well width 8.0 nm; gap 0.74 eV; boundary h 200.0 nm
Density of states D = 1.671e+13 eV^-1 cm^-2
Fermi energy n/D = 59.85 meV; kT = 25.85 meV
Chemical potential at T = 57.16 meV
Thermal factor (dn/dmu)/D = 0.9012
e^2/(4 pi eps) = 102.85 meV nm
qs at T=0 = 0.10798 nm^-1; qs at T = 0.09732 nm^-1
Screening length 1/qs at T = 10.275 nm; qs*d = 0.9732
Tail length squared (1+qs d)/qs^2 = 208.34 nm^2
Tail coefficient = 21428.8 meV nm^3
Energies e*phi in meV; exp = bare * exp(-qs r)
r(nm)   bare       screened   r^-3 law   exponent  exp
   10  7.273e+00  2.241e+00  2.143e+01  -0.954  2.75e+00
   20  4.600e+00  8.820e-01  2.679e+00  -1.731  6.57e-01
   50  2.017e+00  1.229e-01  1.714e-01  -2.501  1.55e-02
  100  1.023e+00  1.925e-02  2.143e-02  -2.811  6.08e-05
  200  5.136e-01  2.600e-03  2.679e-03  -2.943  1.81e-09
  500  2.057e-01  1.706e-04  1.714e-04  -2.990  1.52e-22
Error bound / r^-3 law at 100 nm = 0.1252
In-plane charge (d=0), r=100 nm: 1.002e-02 meV
Its r^-3 law at 100 nm: 1.086e-02 meV
Screening charge outside 100 nm = 0.1953 of total
Leading estimate (d+1/qs)/R = 0.2028
Two gates at 40 nm: decay length 1/kappa = 15.63 nm
Neglected effects:
Finite-q response / Thomas-Fermi at 20 nm = 0.9992
Finite-q response / Thomas-Fermi at 50 nm = 0.9989
Finite-q response / Thomas-Fermi at 100 nm = 0.9995
Fermi wave number kF = 0.2507 nm^-1
Linearized-band estimate of Friedel damping length = 2.94 nm
T=0 Friedel/tail crossover, donor = 9.22e+04 nm
T=0 Friedel/tail crossover, d=0 = 294.8 nm
Largest e*phi in plane = 4.21 meV
Nonlinear extra electrons = 1.63e-03
Their change of tail = -8.24e-04 (relative)
r_s = 0.305; exchange share of D*dmu/dn at T=0 = -0.1371
Tail factor from exchange, cold sheet of zero thickness = 0.803
Nonparabolic rise of D, 2E_F/gap = 0.162
Tail factor from this cold-gas rise, no confinement energy = 0.800
Mean electron separation across well = 1.653 nm
Tail factor from well thickness = 0.918
Boundary at h: potential / uniform-dielectric potential
r = 100 nm: air 1.030, gate 0.952
r = 200 nm: air 1.134, gate 0.758
r = 1000 nm: air 0.433, gate 0.232
Far-tail factor: air 0.307, gate 0.229
OK
```
